**Heat transfer through a leaky bar with heater and sensor swapped**

The program solves $(K\theta')'=g\theta$ for the temperature rise $\theta$ over ambient, where $K(x)$ is the axial conductance function and $g(x)$ the loss conductance per length. $T$ is the heat reaching the ambient-temperature far end per kelvin of heater rise; $A$ and $B$ are the heater powers per kelvin for left and right heating. It asserts that $T$ is the same for both directions in a tapered aluminium strip and in an irregular bar, and that the strip's $T$, $A$ and $B$ agree with Bessel-function formulas. It also asserts the loss budgets, the weak-loss formula, cases of equal power, and the results for fixed power, contact resistances and first-order rectification. For a 10 K rise the output shows 67.68 µW arriving in both directions, with heater powers of 412.5 and 279.0 µW. Unequal contacts that travel with heater and sensor change the equality by 1.8%, and the assumed temperature dependence changes it by 0.05%. The conductivities are rough values, and the coefficients of that temperature dependence are only illustrative. Separate estimates size several neglected effects, but not the uneven warming of the silicon by a heater pad, which can break the equality by a few percent.

## Numerical check

```python
"""
Result under test: a bar with axial conductance function K(x) and loss g(x)
per length obeys (K theta')' = g theta, theta = temperature rise over ambient.
With one end at theta0 and the other at ambient, the heat leaving the cold end
is the same for either choice of heated end; the heater powers A*theta0 (left
heated) and B*theta0 (right heated) generally differ.
T = far-end heat per kelvin; u, v = unit profiles for left and right heating.
Internal units: micrometre, microwatt, kelvin. In them a conductivity in
W/(m K) keeps its numerical value. Conductivities are rough values;
beta and gamma are illustrative.
"""
import numpy as np
from scipy import constants
from scipy.integrate import solve_bvp, simpson
from scipy.optimize import brentq
from scipy.special import i0, i1, k0, k1


def solve_bar(side, rise, K, g, length, R_left=0.0, R_right=0.0,
              beta=0.0, gamma=0.0, power=None):
    """Return heater power, far-end heat and the profile (theta, heat flow)."""
    source_left, source_right = (rise, 0.0) if side == "left" else (0.0, rise)

    def equations(x, y):
        theta, flow = y
        return np.vstack((-flow / (K(x) * (1 + beta * theta)),
                          -g(x) * (1 + gamma * theta) * theta))

    def ends(a, b):
        left = source_left - a[0] - R_left * a[1]
        right = b[0] - source_right - R_right * b[1]
        if power is not None and side == "left":
            left = a[1] - power
        if power is not None and side == "right":
            right = b[1] + power
        return np.array([left, right])

    mesh = np.linspace(0, length, 401)
    guess = np.vstack((source_left + (source_right - source_left)
                       * mesh / length, np.zeros_like(mesh)))
    result = solve_bvp(equations, ends, mesh, guess, tol=1e-9,
                       max_nodes=20000)
    assert result.success, result.message
    flow_left, flow_right = result.y[1, 0], result.y[1, -1]
    if side == "left":
        return flow_left, flow_right, result.sol
    return -flow_right, -flow_left, result.sol


def close(a, b, relative):
    return abs(a - b) <= relative * max(abs(a), abs(b))


# Example: tapered aluminium film on oxide above a silicon heat sink
length, film, oxide = 6.0, 0.2, 0.3
width_left, width_right = 4.0, 2.0
k_film, k_oxide, k_silicon = 150.0, 1.3, 150.0
rise, ambient = 10.0, 300.0
slope = (width_left - width_right) / length


def width(x):
    return width_left - slope * x


def K_strip(x):
    return k_film * film * width(x)


def g_strip(x):
    return k_oxide * width(x) / oxide


A, T_left, u_profile = solve_bar("left", 1.0, K_strip, g_strip, length)
B, T_right, v_profile = solve_bar("right", 1.0, K_strip, g_strip, length)
assert close(T_left, T_right, 1e-7)
T = T_left
assert A > 1.2 * B

# Closed form of the taper in modified Bessel functions
healing = np.sqrt(k_film * film * oxide / k_oxide)
z0, zL = width_left / slope / healing, width_right / slope / healing
D = i0(z0) * k0(zL) - k0(z0) * i0(zL)
unit = k_film * film * slope
T_bessel = unit / D
A_bessel = unit * z0 * (i1(z0) * k0(zL) + k1(z0) * i0(zL)) / D
B_bessel = unit * zL * (i0(z0) * k1(zL) + k0(z0) * i1(zL)) / D
assert close(T, T_bessel, 1e-7)
assert close(A, A_bessel, 1e-7) and close(B, B_bessel, 1e-7)

# Profiles, conserved bilinear flow and loss budgets
x = np.linspace(0, length, 4001)
u, flow_u = u_profile(x)
v, flow_v = v_profile(x)
assert np.max(np.abs(v * flow_u - u * flow_v - T)) < 1e-6 * T
loss_left = simpson(g_strip(x) * u, x=x)
loss_right = simpson(g_strip(x) * v, x=x)
assert close(A - T, loss_left, 1e-6) and close(B - T, loss_right, 1e-6)


# Irregular bar, with conductance and loss varying independently
def K_irregular(s):
    return 80 * np.exp(0.8 * np.sin(1.3 * s) + 0.1 * s)


def g_irregular(s):
    return 5 + 20 * np.exp(-(s - 1.5) ** 2)


A_irr, T_irr, p_left = solve_bar("left", 1.0, K_irregular, g_irregular, length)
B_irr, T_irr2, p_right = solve_bar("right", 1.0, K_irregular, g_irregular,
                                   length)
assert close(T_irr, T_irr2, 1e-7)
assert not close(A_irr, B_irr, 0.01)
difference = simpson(g_irregular(x) * (p_left(x)[0] - p_right(x)[0]), x=x)
assert close(A_irr - B_irr, difference, 1e-5)


# Equal powers: mirror symmetry, zero loss, and an accidental asymmetric case
def K_mirror(s):
    return 60 * (1 + 0.3 * np.cos(2 * np.pi * s / length))


def g_mirror(s):
    return 10 + 5 * np.cos(2 * np.pi * s / length)


def no_loss(s):
    return np.zeros_like(s)


A_sym = solve_bar("left", 1.0, K_mirror, g_mirror, length)[0]
B_sym = solve_bar("right", 1.0, K_mirror, g_mirror, length)[0]
assert close(A_sym, B_sym, 1e-7)
A_free, T_free, _ = solve_bar("left", 1.0, K_strip, no_loss, length)
B_free = solve_bar("right", 1.0, K_strip, no_loss, length)[0]
assert close(A_free, B_free, 1e-7) and close(A_free, T_free, 1e-7)


def K_uniform(s):
    return np.full_like(s, 60.0)


def two_peak_loss(strength):
    return lambda s: (10 * np.exp(-4 * (s - 1) ** 2)
                      + strength * np.exp(-0.5 * (s - 4) ** 2))


def power_gap(strength):
    g = two_peak_loss(strength)
    return (solve_bar("left", 1.0, K_uniform, g, length)[0]
            - solve_bar("right", 1.0, K_uniform, g, length)[0])


assert power_gap(0.0) > 0 > power_gap(50.0)
balanced = brentq(power_gap, 0.0, 50.0, xtol=1e-8)
g_balanced = two_peak_loss(balanced)
assert abs(power_gap(balanced)) < 1e-5
assert np.max(np.abs(g_balanced(x) - g_balanced(length - x))) > 1.0

# Weak-loss formula for the difference of heater powers
weak = 1e-3
gap_weak = (solve_bar("left", 1.0, K_strip,
                      lambda s: weak * g_strip(s), length)[0]
            - solve_bar("right", 1.0, K_strip,
                        lambda s: weak * g_strip(s), length)[0])
resistance_fraction = (np.log(width_left / width(x))
                       / np.log(width_left / width_right))
gap_formula = weak * simpson(g_strip(x) * (1 - 2 * resistance_fraction), x=x)
assert close(gap_weak, gap_formula, 0.01)

# Same heater power instead of same heater temperature
fixed_power = 200.0
far_power_left = solve_bar("left", 1.0, K_strip, g_strip, length,
                           power=fixed_power)[1]
far_power_right = solve_bar("right", 1.0, K_strip, g_strip, length,
                            power=fixed_power)[1]
assert close(far_power_left, fixed_power * T / A, 1e-6)
assert close(far_power_right, fixed_power * T / B, 1e-6)

# Contacts that travel with heater and sensor, or stay with the bar ends
R_heater, R_sensor = 0.002, 0.0005
contact_left = solve_bar("left", rise, K_strip, g_strip, length,
                         R_heater, R_sensor)[1]
contact_right = solve_bar("right", rise, K_strip, g_strip, length,
                          R_sensor, R_heater)[1]
attached_right = solve_bar("right", rise, K_strip, g_strip, length,
                           R_heater, R_sensor)[1]


def contact_formula(input_heater, input_sensor):
    return T * rise / ((1 + R_heater * input_heater)
                       * (1 + R_sensor * input_sensor)
                       - R_heater * R_sensor * T ** 2)


assert close(contact_left, contact_formula(A, B), 1e-6)
assert close(contact_right, contact_formula(B, A), 1e-6)
assert close(contact_left, attached_right, 1e-6)
assert not close(contact_left, contact_right, 1e-3)

# Temperature-dependent conductivities: first-order rectification
beta, gamma = 1e-4, 1e-3
epsilon = gamma - beta / 2


def nonlinear_heats(theta0, b, c):
    return [solve_bar(side, theta0, K_strip, g_strip, length,
                      beta=b, gamma=c)[1] for side in ("left", "right")]


small_left, small_right = nonlinear_heats(1.0, beta, gamma)
phi0 = 1.0 + beta / 2
shift_formula = epsilon * phi0 ** 2 * simpson(g_strip(x) * u**2 * v, x=x)
assert close(T * phi0 - small_left, shift_formula, 0.01)
overlap = simpson(g_strip(x) * u * v * (u - v), x=x)
assert close(small_left - small_right, -epsilon * overlap, 0.02)
hot_left, hot_right = nonlinear_heats(rise, beta, gamma)
linearized = nonlinear_heats(rise, 2 * gamma, gamma)
assert close(linearized[0], linearized[1], 1e-7)


# Sizes of some effects left out of the example
def g_edges(s):
    return g_strip(s) + k_oxide * 4 * np.log(2) / np.pi


A_edge, T_edge, _ = solve_bar("left", 1.0, K_strip, g_edges, length)
B_edge, T_edge2, _ = solve_bar("right", 1.0, K_strip, g_edges, length)
assert close(T_edge, T_edge2, 1e-7)
half_slope = slope / 2
taper_error = 1 - np.arctan(half_slope) / half_slope
film_drop = k_oxide * film / (oxide * k_film)
interface = 1e-8 * 1e6  # rough m2 K/W converted to um2 K/uW
interface_ratio = interface / (oxide / k_oxide)
area = length * (width_left + width_right) / 2
substrate_ratio = (1 / (4 * k_silicon * np.sqrt(area / np.pi))
                   / (oxide / (k_oxide * area)))
radiation_ratio = (4 * constants.sigma * ambient**3
                   / (k_oxide / (oxide * 1e-6)))
mean_free_path = 0.02
ev_per_ps = 1e-6 / constants.e * 1e-12

print(f"Strip length, film and oxide thickness: {length*1e3:.0f}, "
      f"{film*1e3:.0f}, {oxide*1e3:.0f} nm")
print(f"Width at left and right: {width_left*1e3:.0f}, "
      f"{width_right*1e3:.0f} nm")
print(f"Rough conductivity of film, oxide, silicon: {k_film:.0f}, "
      f"{k_oxide:.1f}, {k_silicon:.0f} W/(m K)")
print(f"Ambient and heater rise: {ambient:.0f}, {rise:.0f} K")
print(f"Healing length: {healing*1e3:.1f} nm")
print(f"Bessel arguments z0, zL: {z0:.5f}, {zL:.5f} (no unit)")
print(f"Bessel determinant D: {D:.6f} (no unit)")
print(f"Prefactor film conductivity*thickness*slope: {unit:.4f} uW/K")
print(f"T from left and right heating: {T_left:.6f}, {T_right:.6f} uW/K")
print(f"T from Bessel formula: {T_bessel:.6f} uW/K")
print(f"A and B from solver: {A:.5f}, {B:.5f} uW/K")
print(f"A and B from Bessel formula: {A_bessel:.5f}, {B_bessel:.5f} uW/K")
print(f"Far-end heat, left and right heated: {T_left*rise:.4f}, "
      f"{T_right*rise:.4f} uW")
print(f"Far-end heat converted: {T*rise*ev_per_ps:.3f} eV/ps")
print(f"Heater power, left and right heated: {A*rise:.3f}, {B*rise:.3f} uW")
print(f"Heater powers converted: {A*rise*ev_per_ps:.2f}, "
      f"{B*rise*ev_per_ps:.2f} eV/ps")
print(f"Heater power ratio left/right: {A/B:.4f} (no unit)")
print(f"Loss to sink, left and right heated: {loss_left*rise:.3f}, "
      f"{loss_right*rise:.3f} uW")
print(f"Midpoint rise, left and right heated: "
      f"{u_profile(length/2)[0]*rise:.4f}, "
      f"{v_profile(length/2)[0]*rise:.4f} K")
print(f"Lossless strip conductance: {T_free:.5f} uW/K")
print(f"Fixed heater power: {fixed_power:.0f} uW")
print(f"Far-end heat at fixed power, left and right: {far_power_left:.3f}, "
      f"{far_power_right:.3f} uW")
print(f"Irregular bar T, left and right: {T_irr:.6f}, {T_irr2:.6f} uW/K")
print(f"Irregular bar A and B: {A_irr:.4f}, {B_irr:.4f} uW/K")
print(f"Weak-loss factor: {weak:.3f} (no unit)")
print(f"Weak-loss A-B, solver and formula: {gap_weak:.6f}, "
      f"{gap_formula:.6f} uW/K")
print(f"Balanced asymmetric bar, second loss peak: {balanced:.4f} W/(m K)")
print(f"Heater and sensor contact resistance: {R_heater:.4f}, "
      f"{R_sensor:.4f} K/uW")
print(f"Far-end heat, travelling contacts, left and right: "
      f"{contact_left:.4f}, {contact_right:.4f} uW")
print(f"Far-end heat, contacts fixed to bar, right heated: "
      f"{attached_right:.4f} uW")
print(f"Contact-induced difference, left minus right: "
      f"{100*(contact_left-contact_right)/contact_right:.3f} %")
print(f"Illustrative beta and gamma: {beta:.4f}, {gamma:.4f} 1/K")
print(f"Rectification at 1 K, solver and formula: "
      f"{small_left-small_right:.4e}, {-epsilon*overlap:.4e} uW")
print(f"Nonlinear far-end heat at 10 K, left and right: {hot_left:.4f}, "
      f"{hot_right:.4f} uW")
print(f"Nonlinear difference at 10 K, left minus right: "
      f"{100*(hot_left-hot_right)/hot_right:.4f} %")
print(f"Edge spreading, change of T: {100*(T_edge/T-1):.2f} %")
print(f"Edge spreading, change of A and B: {100*(A_edge/A-1):.2f}, "
      f"{100*(B_edge/B-1):.2f} %")
print(f"Taper-angle estimate: {100*taper_error:.2f} %")
print(f"Film / oxide through-thickness resistance: {100*film_drop:.2f} %")
print(f"Rough interface / oxide resistance: {100*interface_ratio:.2f} %")
print(f"Substrate / oxide resistance estimate: {100*substrate_ratio:.2f} %")
print(f"Blackbody radiation / oxide loss: {100*radiation_ratio:.2e} %")
print(f"Rough electron mean free path: {mean_free_path*1e3:.0f} nm")
print(f"Mean free path / film thickness: {mean_free_path/film:.3f} (no unit)")
print("verified")
```

Printed output:

```
Strip length, film and oxide thickness: 6000, 200, 300 nm
Width at left and right: 4000, 2000 nm
Rough conductivity of film, oxide, silicon: 150, 1.3, 150 W/(m K)
Ambient and heater rise: 300, 10 K
Healing length: 2631.2 nm
Bessel arguments z0, zL: 4.56070, 2.28035 (no unit)
Bessel determinant D: 1.477638 (no unit)
Prefactor film conductivity*thickness*slope: 10.0000 uW/K
T from left and right heating: 6.767557, 6.767557 uW/K
T from Bessel formula: 6.767557 uW/K
A and B from solver: 41.25281, 27.90498 uW/K
A and B from Bessel formula: 41.25281, 27.90498 uW/K
Far-end heat, left and right heated: 67.6756, 67.6756 uW
Far-end heat converted: 422.398 eV/ps
Heater power, left and right heated: 412.528, 279.050 uW
Heater powers converted: 2574.80, 1741.69 eV/ps
Heater power ratio left/right: 1.4783 (no unit)
Loss to sink, left and right heated: 344.852, 211.374 uW
Midpoint rise, left and right heated: 3.3802, 2.3977 K
Lossless strip conductance: 14.42695 uW/K
Fixed heater power: 200 uW
Far-end heat at fixed power, left and right: 32.810, 48.504 uW
Irregular bar T, left and right: 10.630141, 10.630141 uW/K
Irregular bar A and B: 43.6322, 28.1325 uW/K
Weak-loss factor: 0.001 (no unit)
Weak-loss A-B, solver and formula: 0.017464, 0.017470 uW/K
Balanced asymmetric bar, second loss peak: 8.0168 W/(m K)
Heater and sensor contact resistance: 0.0020, 0.0005 K/uW
Far-end heat, travelling contacts, left and right: 61.6598, 62.8055 uW
Far-end heat, contacts fixed to bar, right heated: 61.6598 uW
Contact-induced difference, left minus right: -1.824 %
Illustrative beta and gamma: 0.0001, 0.0010 1/K
Rectification at 1 K, solver and formula: -3.4576e-04, -3.4594e-04 uW
Nonlinear far-end heat at 10 K, left and right: 67.5504, 67.5848 uW
Nonlinear difference at 10 K, left minus right: -0.0509 %
Edge spreading, change of T: -5.81 %
Edge spreading, change of A and B: 3.73, 4.26 %
Taper-angle estimate: 0.91 %
Film / oxide through-thickness resistance: 0.58 %
Rough interface / oxide resistance: 4.33 %
Substrate / oxide resistance estimate: 5.43 %
Blackbody radiation / oxide loss: 1.41e-04 %
Rough electron mean free path: 20 nm
Mean free path / film thickness: 0.100 (no unit)
verified
```
